# Trap depth from an Arrhenius plot with a temperature-squared prefactor: a numerical check

```python
"""
Result under test: if a trap empties at the rate A*T^2*exp(-E/kT), a plain
Arrhenius fit of the emission time near T0 gives E + 2*k*T0, not E.
Symbols: E = trap depth (eV), k = Boltzmann constant (eV/K), T = temperature (K),
beta = 1/(kT) (1/eV), tau = emission time = 1/rate (s).
Rates are built from detailed balance by quadrature over a parabolic band;
the T^2 law itself is never used to generate them.
Material parameters are illustrative values for an HfO2 trapping layer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

q = const.e
k = const.k / q
h = const.h
depth = 1.4                  # eV
mass_ratio = 0.2
mass = mass_ratio * const.m_e
sigma = 1e-19                # m^2, equal to 1e-15 cm^2
T0, T_use = 450.0, 358.0     # K
layer = 5e-9                 # m
trap_density = 1e25          # m^-3, equal to 1e19 cm^-3
eps_static, eps_optical = 20.0, 4.0
year = const.year


def band_capture(T, power=0.0):
    """Integral of cross section * speed * density of states * Boltzmann factor.
    The cross section varies as (energy / 0.04 eV)**(-power)."""
    def integrand(energy):
        states = 4*np.pi*(2*mass)**1.5/h**3*np.sqrt(energy*q)*q
        speed = np.sqrt(2*energy*q/mass)
        section = sigma*(energy/0.04)**(-power)
        return section*speed*states*np.exp(-energy/(k*T))
    return quad(integrand, 0, 40*k*T, epsabs=0, epsrel=1e-10, limit=200)[0]


def emission_rate(T, E=depth, power=0.0):
    return band_capture(T, power)*np.exp(-E/(k*T))


def local_slope(rate, T, dT=0.5):
    """Apparent depth: minus the derivative of ln(rate) with respect to beta."""
    low, high = T-dT, T+dT
    return -(np.log(rate(high))-np.log(rate(low)))/(1/(k*high)-1/(k*low))


# Detailed balance leads to the T^2 prefactor
closed_rate = 16*np.pi*mass*sigma*(k*T0*q)**2/h**3*np.exp(-depth/(k*T0))
rate0 = emission_rate(T0)
assert abs(rate0/closed_rate-1) < 1e-7
power_of_T = np.log(band_capture(460)/band_capture(440))/np.log(460/440)
assert abs(power_of_T-2) < 1e-6
mean_speed = np.sqrt(8*k*T0*q/(np.pi*mass))
band_states = 2*(2*np.pi*mass*k*T0*q/h**2)**1.5
assert abs(sigma*mean_speed*band_states/band_capture(T0)-1) < 1e-7

# Local slope, for several depths and for another cross-section law
two_kT = 2*k*T0
for E in (0.8, 1.4, 2.0):
    slope = local_slope(lambda T: emission_rate(T, E), T0)
    assert abs(slope-E-two_kT) < 1e-5
slope0 = local_slope(emission_rate, T0)
slope_inverse = local_slope(lambda T: emission_rate(T, depth, 1.0), T0)
assert abs(slope_inverse-depth-k*T0) < 1e-5

# Mean kinetic energy of emitted electrons: cross section ~ energy^0 and energy^1
mean_energy = 0.04*band_capture(T0, -1.0)/band_capture(T0)
assert abs(mean_energy-two_kT) < 1e-7

# Least-squares fits to synthetic bake data
temperatures = np.linspace(425, 475, 5)
beta = 1/(k*temperatures)
tau = np.array([1/emission_rate(T) for T in temperatures])
E_fit, intercept = np.polyfit(beta, np.log(tau), 1)
residual = np.max(np.abs(np.log(tau)-E_fit*beta-intercept))
E_corrected = np.polyfit(beta, np.log(tau*temperatures**2), 1)[0]
assert abs(E_fit-depth-two_kT) < 5e-4      # finite width of the window
assert abs(E_corrected-depth) < 1e-6
two_point = np.log(tau[0]/tau[-1])/(beta[0]-beta[-1])-depth
two_point_formula = 2*np.log(beta[0]/beta[-1])/(beta[0]-beta[-1])
assert abs(two_point-two_point_formula) < 1e-7

# Consequences for the prefactor and for extrapolated retention
prefactor_ratio = np.exp(-intercept)/band_capture(T0)
assert abs(prefactor_ratio/np.exp(2)-1) < 0.02    # finite window
tau_use = 1/emission_rate(T_use)
tau_line = np.exp(intercept+E_fit/(k*T_use))
line_ratio = tau_line/tau_use
x = T0/T_use
assert abs(np.log(line_ratio)-2*(x-1-np.log(x))) < 0.01
mixed_ratio = emission_rate(T_use)/emission_rate(T_use, E_fit)
assert abs(np.log(mixed_ratio)-2*x) < 0.02


# Retrapping: full rate equations for trapped and free electrons
E_test, exit_to_capture = 0.5, 0.01


def half_loss_time(T):
    emit = emission_rate(T, E_test)
    capture = sigma*np.sqrt(8*k*T*q/(np.pi*mass))*trap_density
    leave = exit_to_capture*capture

    def change(t, y):
        net = emit*y[0]-capture*y[1]*(1-y[0])
        return [-net, net-leave*y[1]]

    def jacobian(t, y):
        a, b = emit+capture*y[1], capture*(1-y[0])
        return np.array([[-a, b], [a, -b-leave]])

    def half(t, y):
        return y[0]-0.45
    half.terminal = True
    answer = solve_ivp(change, (0, 1000/emit), [0.9, 0.0], method="Radau",
                       jac=jacobian, events=half, rtol=1e-8, atol=1e-13)
    assert answer.success and len(answer.t_events[0]) == 1
    return answer.t_events[0][0]


slope_retrap = local_slope(lambda T: 1/half_loss_time(T), T0, dT=5.0)
assert abs(slope_retrap-E_test-two_kT) < 1e-3
retrap_stretch = half_loss_time(T0)*emission_rate(T0, E_test)/np.log(2)
assert retrap_stretch > 10


# Neglected field effects
def field_lowering(field):
    """Lowering (eV) of a Coulomb barrier along the field, from the top of the
    potential. The layer must be thick enough to contain that top, which lies
    about 6 nm from the trap at 0.09 MV/cm and farther away at weaker fields."""
    coulomb = q/(4*np.pi*const.epsilon_0*eps_optical)
    top = minimize_scalar(lambda u: coulomb/np.exp(u)+field*np.exp(u),
                          bounds=(np.log(1e-10), np.log(1e-6)), method="bounded",
                          options={"xatol": 1e-10})
    formula = np.sqrt(q*field/(np.pi*const.epsilon_0*eps_optical))
    assert abs(top.fun/formula-1) < 1e-6
    return top.fun


def tunnel_factor(T, field):
    """WKB estimate of the rate enhancement by thermally assisted tunnelling.
    It gives full weight to electrons near the band edge, where few states lie,
    and so overestimates the effect. At 450 K and 0.09 MV/cm the exact density of
    states in a uniform field gives a factor of about 1.02 and a slope shift of
    about -0.003 eV."""
    wkb = 4*np.sqrt(2*mass)*q**1.5/(3*const.hbar*q*field)
    value = quad(lambda u: np.exp(u/(k*T)-wkb*u**1.5), 0, depth,
                 points=[0.003, 0.01, 0.03, 0.1, 0.3],
                 epsabs=1e-12, epsrel=1e-9, limit=300)[0]
    return 1+value/(k*T)


field_rows = []
for sheet in (1e15, 1e16):                     # m^-2
    field = q*sheet/(const.epsilon_0*eps_static)
    factor = tunnel_factor(T0, field)
    shift = local_slope(lambda T: tunnel_factor(T, field), T0)
    field_rows.append((sheet/1e4, field/1e8, field_lowering(field), factor, shift))

# Gaussian spread of depths: initial mean emission rate
spread = 0.05
nodes, weights = np.polynomial.hermite.hermgauss(30)


def spread_rate(T):
    boltzmann = np.exp(-(depth+np.sqrt(2)*spread*nodes)/(k*T))
    return band_capture(T)*np.sum(weights*boltzmann)/np.sqrt(np.pi)


spread_shift = local_slope(spread_rate, T0)-slope0
assert abs(spread_shift+spread**2/(k*T0)) < 1e-5

# Depth falling linearly with temperature, fixed to the same depth at T0
drift = 1e-4
drift_shift = local_slope(
    lambda T: emission_rate(T, depth-drift*(T-T0)), T0)-slope0
assert abs(drift_shift-drift*T0) < 1e-5

print(f"Input trap depth: {depth:.3f} eV")
print(f"Input effective mass: {mass_ratio:.2f} electron masses")
print(f"Input capture cross section: {sigma*1e4:.1e} cm2")
print(f"Input layer thickness: {layer*1e9:.1f} nm")
print(f"Input trap density: {trap_density/1e6:.1e} cm^-3")
print(f"Input relative permittivity, static: {eps_static:.1f}")
print(f"Input relative permittivity, optical: {eps_optical:.1f}")
print(f"Central bake temperature: {T0:.1f} K")
print(f"Temperature of use: {T_use:.1f} K")
print(f"kT at bake centre: {k*T0:.5f} eV")
print(f"2kT at bake centre: {two_kT:.5f} eV")
print(f"Mean speed at bake centre: {mean_speed*100:.3e} cm/s")
print(f"Effective density of states: {band_states/1e6:.3e} cm^-3")
print(f"Rate prefactor at bake centre: {band_capture(T0):.3e} 1/s")
print(f"Power of T found in prefactor: {power_of_T:.5f}")
print(f"Mean energy of emitted electrons: {mean_energy:.5f} eV")
print(f"Local Arrhenius slope: {slope0:.5f} eV")
print(f"Slope if cross section ~ 1/energy: {slope_inverse:.5f} eV")
for T, time in zip(temperatures, tau):
    print(f"Emission time at {T:.1f} K: {time:.4e} s")
print(f"Plain Arrhenius fitted depth: {E_fit:.5f} eV")
print(f"Excess of plain fit: {E_fit-depth:.5f} eV")
print(f"Excess from two end temperatures: {two_point:.5f} eV")
print(f"Largest residual of plain fit in ln(tau): {residual:.5f}")
print(f"Depth from fit of ln(tau*T^2): {E_corrected:.5f} eV")
print(f"Fitted / true prefactor at bake centre: {prefactor_ratio:.3f}")
print(f"True emission time at use: {tau_use/year:.2f} years")
print(f"Extrapolated line at use: {tau_line/year:.2f} years")
print(f"Line / true time at use: {line_ratio:.4f}")
print(f"Time ratio, fitted depth in T^2 law: {mixed_ratio:.2f}")
print(f"Retrapping test depth: {E_test:.3f} eV")
print(f"Retrapping test exit/capture rate ratio: {exit_to_capture:.3f}")
print(f"Retrapping test slope: {slope_retrap:.5f} eV")
print(f"Retrapping half-loss time / no-retrapping time: {retrap_stretch:.2f}")
print(f"Recapture path: {1e9/(sigma*trap_density):.1f} nm")
print(f"Band-edge Boltzmann factor, Fermi level at trap: {np.exp(-depth/(k*T0)):.2e}")
for sheet, field, lowering, factor, shift in field_rows:
    print(f"Sheet charge {sheet:.1e} cm^-2: field {field:.4f} MV/cm")
    print(f"  Poole-Frenkel lowering along field, thick layer: {lowering:.4f} eV")
    print(f"  WKB assisted-tunnelling rate factor (overestimate): {factor:.3f}")
    print(f"  WKB assisted-tunnelling slope shift (size overestimated): {shift:.4f} eV")
print(f"Depth spread (standard deviation): {spread:.3f} eV")
print(f"Slope shift from depth spread, initial rate: {spread_shift:.4f} eV")
print(f"Depth decrease per kelvin: {drift:.1e} eV/K")
print(f"Slope shift from depth decrease: {drift_shift:.4f} eV")
print("tests ok")
```

Output:

```
Input trap depth: 1.400 eV
Input effective mass: 0.20 electron masses
Input capture cross section: 1.0e-15 cm2
Input layer thickness: 5.0 nm
Input trap density: 1.0e+19 cm^-3
Input relative permittivity, static: 20.0
Input relative permittivity, optical: 4.0
Central bake temperature: 450.0 K
Temperature of use: 358.0 K
kT at bake centre: 0.03878 eV
2kT at bake centre: 0.07756 eV
Mean speed at bake centre: 2.947e+07 cm/s
Effective density of states: 4.123e+18 cm^-3
Rate prefactor at bake centre: 1.215e+11 1/s
Power of T found in prefactor: 2.00000
Mean energy of emitted electrons: 0.07756 eV
Local Arrhenius slope: 1.47756 eV
Slope if cross section ~ 1/energy: 1.43878 eV
Emission time at 425.0 K: 3.6869e+05 s
Emission time at 437.5 K: 1.1672e+05 s
Emission time at 450.0 K: 3.9328e+04 s
Emission time at 462.5 K: 1.4032e+04 s
Emission time at 475.0 K: 5.2785e+03 s
Plain Arrhenius fitted depth: 1.47738 eV
Excess of plain fit: 0.07738 eV
Excess from two end temperatures: 0.07740 eV
Largest residual of plain fit in ln(tau): 0.00157
Depth from fit of ln(tau*T^2): 1.40000 eV
Fitted / true prefactor at bake centre: 7.367
True emission time at use: 21.08 years
Extrapolated line at use: 22.25 years
Line / true time at use: 1.0553
Time ratio, fitted depth in T^2 law: 12.28
Retrapping test depth: 0.500 eV
Retrapping test exit/capture rate ratio: 0.010
Retrapping test slope: 0.57755 eV
Retrapping half-loss time / no-retrapping time: 36.08
Recapture path: 1000.0 nm
Band-edge Boltzmann factor, Fermi level at trap: 2.09e-16
Sheet charge 1.0e+11 cm^-2: field 0.0090 MV/cm
  Poole-Frenkel lowering along field, thick layer: 0.0361 eV
  WKB assisted-tunnelling rate factor (overestimate): 1.112
  WKB assisted-tunnelling slope shift (size overestimated): -0.0042 eV
Sheet charge 1.0e+12 cm^-2: field 0.0905 MV/cm
  Poole-Frenkel lowering along field, thick layer: 0.1141 eV
  WKB assisted-tunnelling rate factor (overestimate): 1.716
  WKB assisted-tunnelling slope shift (size overestimated): -0.0236 eV
Depth spread (standard deviation): 0.050 eV
Slope shift from depth spread, initial rate: -0.0645 eV
Depth decrease per kelvin: 1.0e-04 eV/K
Slope shift from depth decrease: 0.0450 eV
tests ok
```
